**Disorder-assisted tunnelling from off-centre silicon valleys**

The program computes $R$, the disorder-assisted transmission of an off-centre valley divided by its clean transmission. Both are taken for incidence exactly at the valley centre, at transverse momentum $K$, and $C(Q)$ is the power spectrum of the interface potential. A finite-difference solution of coupled channels is asserted to agree with the first-order scattering formula within 1%, and with the law for the scatterer's depth within 2%. Explicit displaced sites are asserted to reproduce the averaged integral within 15%, and matrix solutions compare ordered with disordered interfaces. Further assertions cover the folding of $K$, the thick-barrier limit and the growth of $R$ with oxide thickness. For 0.8 nm SiO$_2$ and 2.0 nm HfO$_2$ the output gives $R\approx1.7\times10^3$, while an ordered interface leaves the off-centre transmission nearly unchanged. The explicit-site calculations remove the mean of the interface potential; with the mean kept, the ordered interface would transmit only about 0.69 of the clean value. For SiO$_2$ alone, $R=1$ at about 1.1 nm. The output also shows that $R$ depends very strongly on the assumed in-plane mass of the oxides.

## Check in Python

```python
"""
Result under test: atomic disorder at the entrance of a tunnel barrier lets an
electron from an off-centre silicon valley (transverse momentum K) enter the
barrier with small transverse momentum q, where its decay is slower.
  R = integral d2q/(2 pi)^2 C(q-K) 4/|Y_q+y_q|^2 theta_q/theta_K
R       disorder-assisted transmission divided by clean transmission
C(Q)    power spectrum of the interface sheet potential W(x,y) delta(z)
Y_q     minus (derivative/mass)/value of the wave on the barrier side
y_q     silicon admittance: -i*velocity if open, positive real if closed
theta_q current reaching the gate per unit density at the interface
Atomic units inside; eV and nm in the printed output.
"""
import numpy as np
from scipy import constants as const
from scipy import sparse
from scipy.sparse.linalg import spsolve
from scipy.optimize import brentq

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
eV = 1 / HARTREE
nm = 1 / BOHR_NM

# Rough silicon, oxide and gate parameters; round disorder parameters
lattice = 0.543 * nm
K = 0.85 * 2 * np.pi / lattice
m_long, m_trans = 0.92, 0.19
energy = 0.10 * eV
gate_depth = 10.0 * eV
site_height, site_depth = 3.0 * eV, 0.20 * nm
site_width, displacement = 0.08 * nm, 0.07 * nm
site_density = 2 / lattice**2
site_strength = site_height * site_depth * 2 * np.pi * site_width**2
# Layer: thickness, barrier height, normal mass, in-plane mass
sio2 = (0.8 * nm, 3.1 * eV, 0.5, 1.0)
hfo2 = (2.0 * nm, 1.5 * eV, 0.2, 1.0)
stack = [sio2, hfo2]
Q_CUT = 19.0 / nm


def silicon_state(qx, qy):
    """Lowest valley bottom at transverse momentum q, and its normal mass."""
    bottoms = [(qx**2 + qy**2) / (2 * m_trans)]
    for sign in (-1, 1):
        bottoms.append((qx - sign * K)**2 / (2 * m_long) + qy**2 / (2 * m_trans))
        bottoms.append((qy - sign * K)**2 / (2 * m_long) + qx**2 / (2 * m_trans))
    bottoms = np.array(bottoms)
    central = np.argmin(bottoms, axis=0) == 0
    return bottoms.min(axis=0), np.where(central, m_long, m_trans)


def silicon_admittance(qx, qy, E):
    bottom, mass = silicon_state(qx, qy)
    return np.conj(np.sqrt(2 * (bottom - E) / mass + 0j))


def stack_response(q2, layers, E, drop=0.0):
    """Carry the outgoing gate wave back through the layers."""
    w = np.sqrt(2 * (E + gate_depth + drop) - q2 + 0j)
    f, g = np.ones_like(w), 1j * w
    for thickness, height, mass, mass_plane in reversed(layers):
        kap = np.sqrt(2 * mass * (height - E) + mass / mass_plane * q2 + 0j)
        u = kap / mass
        c, s = np.cosh(kap * thickness), np.sinh(kap * thickness)
        f, g = f * c - g * s / u, g * c - f * u * s
    return -g / f, w.real / np.abs(f)**2


def power_spectrum(Q2):
    return (site_density * site_strength**2 * np.exp(-Q2 * site_width**2)
            * (1 - np.exp(-Q2 * displacement**2)))


def clean_transmission(q, layers, E, drop=0.0):
    Y, theta = stack_response(q**2, layers, E, drop)
    y = silicon_admittance(q, 0.0, E)
    density_per_flux = abs(2 * y / (Y + y))**2 / (-y.imag)
    return density_per_flux * theta, density_per_flux


def off_valley(layers, E=energy, drop=0.0, half=Q_CUT, n=300):
    """Clean and disorder-assisted transmission for incidence at momentum K."""
    axis = ((np.arange(n) + 0.5) / n * 2 - 1) * half
    qx, qy = np.meshgrid(axis, axis, indexing="ij")
    Y, theta = stack_response(qx**2 + qy**2, layers, E, drop)
    y = silicon_admittance(qx, qy, E)
    clean, density = clean_transmission(K, layers, E, drop)
    kernel = power_spectrum((qx - K)**2 + qy**2) * 4 / np.abs(Y + y)**2 * theta
    return clean, density * kernel.sum() * (2 * half / n)**2 / (4 * np.pi**2)


def ratio(layers, **options):
    clean, diffuse = off_valley(layers, **options)
    return diffuse / clean


def decay(q, layer):
    _, height, mass, mass_plane = layer
    return np.sqrt(2 * mass * (height - energy) + mass / mass_plane * q**2)


# ---- Finite-difference coupled channels: weak sheet at a chosen depth ----
rng = np.random.default_rng(7)
fd_q = K * np.arange(-3, 4) / 3
raw = rng.normal(size=(7, 7)) + 1j * rng.normal(size=(7, 7))
weak_sheet = 1e-4 * (raw + raw.conj().T)


def lattice_factor(mass, potential, h):
    c = 1 - mass * h**2 * (energy - potential) + 0j
    closed = c.real > 1
    return np.where(closed, c - np.sqrt(c**2 - 1), c + 1j * np.sqrt(1 - c**2))


def finite_difference(thickness, sheet_depth, h=0.05):
    N, nc = int(round(thickness / h)), len(fd_q)
    bottom, m_si = silicon_state(fd_q, np.zeros(nc))
    _, height, m_b, m_plane = sio2
    v_b = height + fd_q**2 / (2 * m_plane)
    v_g = -gate_depth + fd_q**2 / 2
    lam_s, lam_g = lattice_factor(m_si, bottom, h), lattice_factor(1.0, v_g, h)
    diag = np.tile(1 / (m_b * h**2) + v_b - energy, (N + 1, 1)).astype(complex)
    diag[0] = ((1 / m_b + 1 / m_si - lam_s / m_si) / (2 * h**2)
               + (bottom + v_b) / 2 - energy)
    diag[N] = (1 / m_b + 1 - lam_g) / (2 * h**2) + (v_g + v_b) / 2 - energy
    link = np.full(N * nc, -1 / (2 * m_b * h**2), complex)
    node = int(round(sheet_depth / h))
    place = sparse.csr_matrix(([1.0], ([node], [node])), shape=(N + 1, N + 1))
    matrix = (sparse.diags([link, diag.ravel(), link], [-nc, 0, nc])
              + sparse.kron(place, weak_sheet / h)).tocsc()
    rhs = np.zeros((N + 1) * nc, complex)
    rhs[nc - 1] = (1 / lam_s[-1] - lam_s[-1]) / (2 * m_si[-1] * h**2)
    psi_end = spsolve(matrix, rhs)[-nc:]
    return lam_g.imag * np.abs(psi_end)**2 / (lam_s[-1].imag / m_si[-1])


test_layer = [(12.0,) + sio2[1:]]
fd_channels = finite_difference(12.0, 0.0)[:-1]
Y, theta = stack_response(fd_q**2, test_layer, energy)
y = silicon_admittance(fd_q, np.zeros(7), energy)
density = clean_transmission(K, test_layer, energy)[1]
born_channels = (theta * np.abs(2 * weak_sheet[:, -1] / (Y + y))**2 * density)[:-1]
fd_error = np.max(np.abs(fd_channels / born_channels - 1))
assert fd_error < 0.01

shallow = finite_difference(30.0, 10.0)[3]
deep = finite_difference(30.0, 20.0)[3]
depth_fd = deep / shallow
depth_law = np.exp(-2 * (decay(K, sio2) - decay(0, sio2)) * 10.0)
assert abs(depth_fd / depth_law - 1) < 0.02

# ---- Supercell with explicit interface sites, all orders of scattering ----
cells = 10
length = cells * lattice
step = 2 * np.pi / length
grid_i, grid_j = np.meshgrid(np.arange(20), np.arange(20), indexing="ij")
even = (grid_i + grid_j) % 2 == 0
sites = np.column_stack([grid_i[even], grid_j[even]]) * lattice / 2
M = 36
modes = np.arange(-M, M + 1)
mode_q2 = step**2 * (modes[:, None]**2 + modes[None, :]**2)


def sheet_modes(rms):
    """Fourier coefficients of the sheet, mean removed; sites displaced by rms per axis."""
    pos = sites + rms * rng.normal(size=sites.shape)
    ex = np.exp(-1j * step * np.outer(pos[:, 0], modes))
    ey = np.exp(-1j * step * np.outer(pos[:, 1], modes))
    table = (ex.T @ ey) * site_strength / length**2
    table = table * np.exp(-mode_q2 * site_width**2 / 2)
    table[M, M] = 0
    return table


class Channels:
    def __init__(self, q_in):
        i, j = np.meshgrid(np.arange(-27, 28), np.arange(-27, 28), indexing="ij")
        qx, qy = q_in + step * i, step * j
        keep = qx**2 + qy**2 < Q_CUT**2
        self.i, self.j = i[keep], j[keep]
        qx, qy = qx[keep], qy[keep]
        self.Y, self.theta = stack_response(qx**2 + qy**2, stack, energy)
        self.y = silicon_admittance(qx, qy, energy)
        self.start = int(np.flatnonzero((self.i == 0) & (self.j == 0))[0])
        self.clean, self.density = clean_transmission(q_in, stack, energy)

    def full(self, table):
        W = table[self.i[:, None] - self.i[None, :] + M,
                  self.j[:, None] - self.j[None, :] + M]
        rhs = np.zeros(len(self.i), complex)
        rhs[self.start] = self.y[self.start]
        phi = np.linalg.solve(np.diag((self.Y + self.y) / 2) + W, rhs)
        flux_in = -self.y[self.start].imag
        return np.sum(self.theta * np.abs(phi)**2) / flux_in / self.clean

    def first_order(self, table):
        W = table[self.i + M, self.j + M]
        amplitude2 = np.abs(2 * W / (self.Y + self.y))**2
        return np.sum(self.theta * amplitude2) * self.density / self.clean


off, centre = Channels(K), Channels(0.0)
R_stack = ratio(stack)
born_samples = np.array([off.first_order(sheet_modes(displacement))
                         for _ in range(400)])
# tolerance: sampling noise and the discrete momenta of the finite cell
assert abs(born_samples.mean() / R_stack - 1) < 0.15

tables = [sheet_modes(displacement) for _ in range(14)]
full_off = np.array([off.full(t) for t in tables])
born_off = np.array([off.first_order(t) for t in tables])
full_centre = np.array([centre.full(t) for t in tables[:8]])
ordered_off = off.full(sheet_modes(0.0))
multiple = full_off.mean() / born_off.mean()
assert 0.5 < multiple < 2.0
assert full_off.min() > 10
assert 0.5 < ordered_off < 1.5
assert 0.5 < full_centre.mean() < 2.0

# ---- Reciprocal vectors of the unreconstructed surface cannot shorten K ----
g = 2 * np.pi / lattice
folded = min(np.hypot(K + g * (a + b), g * (a - b))
             for a in range(-3, 4) for b in range(-3, 4) if (a, b) != (0, 0))
assert folded > K


# ---- Thick-barrier law ----
def thick_law(layers):
    spread = sum(l[2] / l[3] * l[0] / decay(0, l) for l in layers)
    Y0, theta0 = stack_response(0.0, layers, energy)
    y0 = silicon_admittance(0.0, 0.0, energy)
    density_K = clean_transmission(K, layers, energy)[1]
    value = (density_K * power_spectrum(K**2) * 4 / abs(Y0 + y0)**2
             * theta0 / (4 * np.pi * spread))
    return value, spread


clean_off, diffuse_off = off_valley(stack)
law_stack, spread_stack = thick_law(stack)
thick = [(16 * l[0],) + l[1:] for l in stack]
law_thick, spread_thick = thick_law(thick)
diffuse_thick = off_valley(thick, half=6 / np.sqrt(spread_thick))[1]
assert abs(law_thick / diffuse_thick - 1) < 0.08


def oxide(thickness_nm):
    return [(thickness_nm * nm,) + sio2[1:]]


growth = np.log(ratio(oxide(2.5)) / ratio(oxide(2.0)))
growth_law = (2 * (decay(K, sio2) - decay(0, sio2)) * 0.5 * nm - np.log(2.5 / 2.0))
assert abs(growth - growth_law) < 0.15
crossover = brentq(lambda t: np.log(ratio(oxide(t))), 0.2, 2.5, xtol=1e-4)
assert ratio(oxide(crossover - 0.1)) < 1 < ratio(oxide(crossover + 0.1))

# ---- Sizes of neglected effects ----
field_sio2 = 5.0                                   # MV/cm
slices, drop = [], 0.0
for layer, field in ((sio2, field_sio2), (hfo2, field_sio2 * 3.9 / 20)):
    count = int(round(layer[0] / (0.1 * nm)))
    piece = layer[0] / count
    fall = field * 0.1 * eV / nm * piece           # 1 MV/cm = 0.1 V/nm
    for _ in range(count):
        slices.append((piece, layer[1] - drop - fall / 2) + layer[2:])
        drop += fall
R_field = ratio(slices, drop=drop)
isotropic = [l[:3] + (l[2],) for l in stack]
R_isotropic = ratio(isotropic)
second_interface = np.exp(-2 * (decay(K, sio2) - decay(0, sio2)) * sio2[0])
clean_centre = clean_transmission(0.0, stack, energy)[0]


def show(label, value, unit="", fmt=".3g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("INPUTS (rough material values, round disorder values)")
show("silicon lattice constant", lattice / nm, "nm")
print(f"silicon masses, long and transverse: {m_long}, {m_trans} m_e")
show("electron energy above valley edge", energy / eV, "eV")
for name, l in (("SiO2", sio2), ("HfO2", hfo2)):
    print(f"{name}: {l[0]/nm:.1f} nm, offset {l[1]/eV:.1f} eV, "
          f"normal mass {l[2]} m_e, in-plane mass {l[3]} m_e")
show("gate band bottom below valley edge", gate_depth / eV, "eV")
print(f"site potential: {site_height/eV:.1f} eV over {site_depth/nm:.2f} nm, "
      f"lateral width b {site_width/nm:.2f} nm")
show("site displacement sigma per axis", displacement / nm, "nm")
show("site density n", site_density * nm**2, "nm^-2")
print("DECAY")
show("off-centre transverse momentum K", K * nm, "nm^-1", ".2f")
show("shortest K plus nonzero surface vector", folded * nm, "nm^-1", ".2f")
show("free-electron in-plane rise at K", K**2 / 2 / eV, "eV")
for name, l in (("SiO2", sio2), ("HfO2", hfo2)):
    print(f"{name} decay at q=0 and q=K: {decay(0,l)*nm:.2f}, "
          f"{decay(K,l)*nm:.2f} nm^-1")
show("disorder factor 1-exp(-K^2 sigma^2)", 1 - np.exp(-(K * displacement)**2))
show("disorder power C(K)", power_spectrum(K**2) / eV**2 / nm**4, "eV^2 nm^4")
show("spread s of the stack", spread_stack / nm**2, "nm^2")
print("STACK RESULTS (incidence at valley centres)")
show("clean transmission, central valley", clean_centre)
show("clean transmission, off-centre valley", clean_off)
show("disorder-assisted, off-centre valley", diffuse_off)
show("enhancement R", R_stack)
show("off-centre/central, clean", clean_off / clean_centre)
show("off-centre/central, with disorder", (clean_off + diffuse_off) / clean_centre)
show("thick-barrier law / integral, this stack", law_stack / diffuse_off)
show("same ratio, all layers 16 times thicker", law_thick / diffuse_thick)
print("SiO2 ALONE")
for t in (0.8, 1.5, 2.0):
    show(f"R for {t} nm SiO2", ratio(oxide(t)))
print(f"crossover thickness R=1: {crossover:.2f} nm = {10*crossover:.1f} angstrom")
print("TESTS")
show("largest error, first order vs finite difference", fd_error, "", ".1e")
print(f"deep/shallow scatterer: {depth_fd:.3e}, depth law {depth_law:.3e}")
show("explicit-site average / integral", born_samples.mean() / R_stack)
show("ordered interface, zero-mean sheet: total/clean, off-centre", ordered_off)
show("disordered, zero-mean sheet: total/clean, off-centre, mean of 14", full_off.mean())
show("disordered, zero-mean sheet: total/clean, central, mean of 8", full_centre.mean())
print(f"log growth of R, 2.0 to 2.5 nm: {growth:.2f}, law {growth_law:.2f}")
print("NEGLECTED EFFECTS")
show("all orders / first order, same 14 samples", multiple)
show(f"R with {field_sio2:.0f} MV/cm in SiO2", R_field)
show("voltage across the stack at that field", drop / eV, "V")
show("R at electron energy 0.05 eV", ratio(stack, E=0.05 * eV))
show("R at electron energy 0.20 eV", ratio(stack, E=0.20 * eV))
show("R with in-plane mass = normal mass", R_isotropic)
show("decay penalty at second oxide interface", second_interface)
print("done: every assertion held")
```

It prints:

```
INPUTS (rough material values, round disorder values)
silicon lattice constant: 0.543 nm
silicon masses, long and transverse: 0.92, 0.19 m_e
electron energy above valley edge: 0.1 eV
SiO2: 0.8 nm, offset 3.1 eV, normal mass 0.5 m_e, in-plane mass 1.0 m_e
HfO2: 2.0 nm, offset 1.5 eV, normal mass 0.2 m_e, in-plane mass 1.0 m_e
gate band bottom below valley edge: 10 eV
site potential: 3.0 eV over 0.20 nm, lateral width b 0.08 nm
site displacement sigma per axis: 0.07 nm
site density n: 6.78 nm^-2
DECAY
off-centre transverse momentum K: 9.84 nm^-1
shortest K plus nonzero surface vector: 11.70 nm^-1
free-electron in-plane rise at K: 3.69 eV
SiO2 decay at q=0 and q=K: 6.27, 9.37 nm^-1
HfO2 decay at q=0 and q=K: 2.71, 5.17 nm^-1
disorder factor 1-exp(-K^2 sigma^2): 0.378
disorder power C(K): 0.000803 eV^2 nm^4
spread s of the stack: 0.211 nm^2
STACK RESULTS (incidence at valley centres)
clean transmission, central valley: 8.85e-10
clean transmission, off-centre valley: 3.91e-16
disorder-assisted, off-centre valley: 6.71e-13
enhancement R: 1.72e+03
off-centre/central, clean: 4.42e-07
off-centre/central, with disorder: 0.000759
thick-barrier law / integral, this stack: 1.66
same ratio, all layers 16 times thicker: 1.02
SiO2 ALONE
R for 0.8 nm SiO2: 0.163
R for 1.5 nm SiO2: 8.34
R for 2.0 nm SiO2: 153
crossover thickness R=1: 1.13 nm = 11.3 angstrom
TESTS
largest error, first order vs finite difference: 2.9e-03
deep/shallow scatterer: 3.781e-02, depth law 3.790e-02
explicit-site average / integral: 1.01
ordered interface, zero-mean sheet: total/clean, off-centre: 1.02
disordered, zero-mean sheet: total/clean, off-centre, mean of 14: 1.66e+03
disordered, zero-mean sheet: total/clean, central, mean of 8: 1.05
log growth of R, 2.0 to 2.5 nm: 2.94, law 2.87
NEGLECTED EFFECTS
all orders / first order, same 14 samples: 1.01
R with 5 MV/cm in SiO2: 4.61e+03
voltage across the stack at that field: 0.595 V
R at electron energy 0.05 eV: 1.49e+03
R at electron energy 0.20 eV: 2.29e+03
R with in-plane mass = normal mass: 2.03e+13
decay penalty at second oxide interface: 0.0071
done: every assertion held
```
